# Suppression of phase separation by current in the Allen–Cahn reaction model

## Statement

A thin platelet of a lithium-insertion compound, taken here as the model channel layer of an electrochemical memory cell, exchanges lithium with an electrolyte through its large facet. Let $c$ be the local fraction of filled sites, with $0<c<1$. The imposed current $I$ is the mean rate of change of $c$, in s$^{-1}$. It is positive for insertion (lithiation) and negative for extraction (delithiation). Chemical potentials are in units of $k_BT$.

Under premises 1–4 below, a perturbation of in-plane wavenumber $k\neq 0$ on the homogeneous state grows at the rate

$$s(k)=-\frac{I}{1-c}-\left[\mu'(c)+\kappa k^2\right]\left[\sqrt{I_0^2+\frac{I^2}{4}}-\frac{I}{2}\right],\qquad I_0=k_0(1-c)\,e^{\mu(c)/2}. \tag{1}$$

Here $\mu(c)$ is the homogeneous chemical potential, $\kappa$ the gradient coefficient and $k_0$ the rate constant. For a regular solution with interaction parameter $\Omega>2$, define on $1/(2\Omega)<c<1$ the threshold

$$I_*(c)=k_0\,\frac{2\Omega c(1-c)-1}{\sqrt{2\Omega c-1}}\;e^{\Omega(1-2c)/2}. \tag{2}$$

Call the state at filling $c$ stable if $s(k)<0$ for every $k>0$, and unstable if $s(k)>0$ for sufficiently small $k$. Then:

- **Threshold.** For $c>1/(2\Omega)$ the state is unstable if $I<I_*(c)$ and stable if $I\ge I_*(c)$. For $c\le 1/(2\Omega)$ it is stable at every current.
- **Insertion.** There is a finite critical current $I_c=\max_c I_*(c)>0$, equal to $k_0$ times a number fixed by $\Omega$. For $I\ge I_c$ the homogeneous state is stable at all $c$.
- **Extraction.** The unstable range of $c$ contains the whole spinodal range and widens as $|I|$ grows. For $|I|\ge k_0e^{-\Omega/2}/\sqrt{2\Omega-1}$ it extends up to $c=1$.

## Premises

**1. Geometry.** The filling is uniform through the thickness, so $c=c(x,y,t)$ on a rectangular facet of area $A$. In-plane transport of lithium inside the platelet is left out: $c$ changes by the facet reaction alone. Temperature is constant.

**2. Free energy.** With $n_s$ sites per facet area,

$$\frac{G}{n_sk_BT}=\int_A\left[g(c)+\frac{\kappa}{2}|\nabla c|^2\right]dA,\qquad g=c\ln c+(1-c)\ln(1-c)+\Omega c(1-c).$$

Elastic energy is left out. The edges carry no energy of their own, which gives the natural condition $\partial c/\partial n=0$ there.

**3. Kinetics.** Let $w$ be the sum of the electrochemical potentials of a lithium ion in the electrolyte and an electron in the electrode, in units of $k_BT$. It has the same value over the whole facet. Let $\tilde\mu$ be the local chemical potential of inserted lithium, gradient term included. The reaction follows symmetric Butler–Volmer kinetics,

$$\frac{\partial c}{\partial t}=R=k_0(1-c)\left[e^{w/2}-e^{\tilde\mu-w/2}\right]. \tag{3}$$

**4. Control.** The mean of $R$ over the facet equals the constant $I$. The value of $w$ adjusts to satisfy this.

## Proof of the growth rate

### Chemical potential

Varying $G$ and integrating the gradient term by parts gives

$$\frac{\delta G}{n_sk_BT}=\int_A\left[g'(c)-\kappa\nabla^2c\right]\delta c\,dA,$$

because the boundary term vanishes with $\partial c/\partial n$. Hence

$$\tilde\mu=\mu(c)-\kappa\nabla^2c,\qquad \mu(c)=\ln\frac{c}{1-c}+\Omega(1-2c). \tag{4}$$

The zero of $\mu$ is set at $c=1/2$.

### Homogeneous state

For uniform $c$, define $\eta=\mu-w$ and $I_0=k_0(1-c)e^{\mu/2}$. Equation (3) becomes

$$I=I_0\left(e^{-\eta/2}-e^{\eta/2}\right). \tag{5}$$

Negative $\eta$ therefore drives insertion. Call the extraction part $B=I_0e^{\eta/2}$. The insertion part is then $I_0e^{-\eta/2}=I_0^2/B$, and (5) reads

$$I=\frac{I_0^2}{B}-B,\qquad\text{or}\qquad B^2+IB-I_0^2=0. \tag{6}$$

Since $B>0$, the positive root applies:

$$B=\sqrt{I_0^2+\frac{I^2}{4}}-\frac{I}{2}. \tag{7}$$

The homogeneous filling $\bar c$ obeys $d\bar c/dt=I$.

### Perturbation

Let $\psi(x,y)$ be a product of cosines that satisfies the edge condition, with $\nabla^2\psi=-k^2\psi$ and $k\neq0$. Its mean over the facet is zero. Write

$$c=\bar c(t)+\epsilon\,a(t)\psi,\qquad w=\bar w(t)+\epsilon\,w_1(t).$$

By (4), the first-order change of $\tilde\mu$ is $\epsilon(\mu'+\kappa k^2)a\psi$. To first order in $\epsilon$, equation (3) gives

$$\dot a\,\psi=\left[\frac{\partial R}{\partial c}+\frac{\partial R}{\partial\tilde\mu}\left(\mu'+\kappa k^2\right)\right]a\psi+\frac{\partial R}{\partial w}\,w_1, \tag{8}$$

where $\partial R/\partial c$ is taken at fixed $\tilde\mu$ and $w$.

Average (8) over the facet. The terms in $\psi$ vanish, so $(\partial R/\partial w)w_1=0$. The derivative

$$\frac{\partial R}{\partial w}=\frac{k_0(1-c)}{2}\left[e^{w/2}+e^{\tilde\mu-w/2}\right]$$

is positive, so $w_1=0$. The control of the total current leaves the potential unchanged to first order.

The other two derivatives, evaluated in the homogeneous state, are

$$\frac{\partial R}{\partial c}=-\frac{R}{1-c}=-\frac{I}{1-c},\qquad \frac{\partial R}{\partial\tilde\mu}=-k_0(1-c)e^{\mu-w/2}=-I_0e^{\eta/2}=-B. \tag{9}$$

Inserting (9) into (8) gives $\dot a=s\,a$ with

$$s=-\frac{I}{1-c}-\left(\mu'+\kappa k^2\right)B, \tag{10}$$

and (7) turns this into (1). $\square$

The first term comes from the factor $1-c$ in the rate. A region with less lithium has more vacancies and reacts faster in the direction of the current. On insertion it catches up; on extraction it falls further behind.

## Proof of the threshold

Replace $I$ in (10) by $I_0^2/B-B$ from (6) and collect terms:

$$s=\frac{qB^2-I_0^2}{(1-c)B},\qquad q=1-(1-c)\left(\mu'+\kappa k^2\right). \tag{11}$$

If $q\le0$, then $s<0$ at every current. If $q>0$, then $s>0$ exactly when $B>I_0/\sqrt q$. By (6), $I$ is a strictly decreasing function of $B$, so this condition is equivalent to

$$I<I_0\left(\sqrt q-\frac{1}{\sqrt q}\right)=I_0\,\frac{q-1}{\sqrt q}. \tag{12}$$

For the regular solution, $\mu'=1/[c(1-c)]-2\Omega$, and therefore

$$q=(1-c)\left(2\Omega-\kappa k^2-\frac1c\right). \tag{13}$$

This decreases with $k^2$, while the right side of (12) increases with $q$. The long-wave limit $k\to0$ thus sets the threshold. In that limit:

- $q>0$ requires $c>1/(2\Omega)$;
- $q-1=[2\Omega c(1-c)-1]/c$;
- $I_0=k_0\sqrt{c(1-c)}\,e^{\Omega(1-2c)/2}$, by (4);
- $I_0/\sqrt q=k_0\,c\,e^{\Omega(1-2c)/2}/\sqrt{2\Omega c-1}$.

The product of the last expression and $q-1$ is $I_*(c)$ in (2).

If $I\ge I_*(c)$, each mode with $k>0$ has a smaller $q$ than the long-wave limit, fails (12) or has $q\le 0$, and has $s<0$: equality in (12) cannot occur, because its right side is then strictly below $I_*(c)$. If $I<I_*(c)$, then (12) holds for sufficiently small $k$ by continuity. If $c\le1/(2\Omega)$, then $q<0$ for every $k>0$, and the state is stable. $\square$

## Proof of the insertion and extraction results

### Shape of the threshold curve

Differentiating (2) gives

$$\frac{dI_*}{dc}=\frac{2\Omega k_0\,e^{\Omega(1-2c)/2}}{(2\Omega c-1)^{3/2}}\,P(c), \tag{14}$$

$$P(c)=(1-2c)(2\Omega c-1)-\Omega c\left[2\Omega c(1-c)-1\right].$$

The prefactor is positive, so the sign of the slope is that of $P$. This is a cubic with leading coefficient $2\Omega^2>0$, and

$$P(0)=-1,\quad P\!\left(\frac{1}{2\Omega}\right)=\frac{1}{4\Omega},\quad P\!\left(\frac12\right)=-\frac{\Omega}{2}\left(\frac{\Omega}{2}-1\right),\quad P(1)=1-\Omega.$$

For $\Omega>2$ these signs are $-,+,-,-$, and $P\to+\infty$ for large $c$. The three roots of the cubic therefore lie in $(0,1/(2\Omega))$, in $(1/(2\Omega),1/2)$ and above 1. Call the middle root $c_*$. On $1/(2\Omega)<c<1$ the threshold rises up to $c_*$ and falls beyond it.

Its values at the ends follow from (2). As $c\to1/(2\Omega)$ from above, the numerator tends to $-1/(2\Omega)$ and the denominator to zero, so $I_*\to-\infty$. As $c\to1$,

$$I_*\to-J_1,\qquad J_1=\frac{k_0e^{-\Omega/2}}{\sqrt{2\Omega-1}}. \tag{15}$$

The zeros of $I_*$ are those of $2\Omega c(1-c)-1$, which are the spinodal points

$$c_\pm=\frac12\left(1\pm\sqrt{1-\frac2\Omega}\right),$$

where $\mu'=0$. Between them $I_*>0$.

### Insertion

The maximum $I_c=I_*(c_*)$ is positive and finite. If $I\ge I_c$, then $I\ge I_*(c)$ wherever $I_*$ is defined, and the state is stable at all $c$. If $0<I<I_c$, the unstable fillings form one interval around $c_*$, strictly inside the spinodal range. Since $I_*/k_0$ depends on $c$ and $\Omega$ alone, $I_c/k_0$ depends on $\Omega$ alone. $\square$

### Extraction

Put $I=-J$ with $J>0$. The unstable fillings satisfy $I_*(c)>-J$. By the shape of the curve they form one interval that contains $[c_-,c_+]$ and grows with $J$. For $J\ge J_1$ its upper end is $c=1$. Its lower end $c_l$ solves $I_*(c_l)=-J$ on the rising branch and tends to $1/(2\Omega)$ as $J\to\infty$.

The growth rate rises too. For $q\ge0$, (11) gives

$$\frac{\partial s}{\partial B}=\frac{1}{1-c}\left(q+\frac{I_0^2}{B^2}\right)>0,$$

and $B$ increases with $J$. A stronger extraction current thus speeds up the growth of every mode with $q\ge0$. $\square$

### Amplification during a sweep

The filling moves while the perturbation evolves. From $\dot a=s\,a$ and $dt=dc/I$, a sweep from $c_i$ to $c_f$ multiplies the amplitude by

$$\frac{a_f}{a_i}=\exp\left(\int_{c_i}^{c_f}\frac{s}{I}\,dc\right)=\frac{1-c_f}{1-c_i}\,\exp\left(-\frac1I\int_{c_i}^{c_f}\left(\mu'+\kappa k^2\right)B\,dc\right). \tag{16}$$

The prefactor is the integral of the first term of (10). It exceeds 1 on extraction and is below 1 on insertion.

## Numerical illustration: a platelet on delithiation

The model platelet has an assumed interaction parameter $\Omega=$ 3, an assumed rate constant $k_0=$ 10⁻³ s$^{-1}$ and an assumed gradient coefficient $\kappa=$ 2 nm². The longer side of its facet is $L=$ 100 nm. Lithium is extracted at $J=$ 8 × 10⁻⁴ s$^{-1}$.

**Thresholds.** The spinodal points are $c_-=$ 0.211 and $c_+=$ 0.789. The middle root of $P$ is $c_*=$ 0.333, and (2) gives a critical insertion current $I_c=$ 5.50 × 10⁻⁴ s$^{-1}$, or 0.550 $k_0$. Equation (15) gives $J_1=$ 9.98 × 10⁻⁵ s$^{-1}$. The imposed $J$ exceeds $J_1$, so on delithiation the long-wave instability covers all fillings from $c_l=$ 0.184 up to 1.

**Growth rate.** The smallest wavenumber on the facet is $k_1=\pi/L$, with $\kappa k_1^2=$ 0.00197. Take the filling $c=$ 0.9, which lies above $c_+$. There

- $\mu'=$ 5.11,
- $I_0=$ 9.04 × 10⁻⁵ s$^{-1}$,
- $B=$ 8.10 × 10⁻⁴ s$^{-1}$ on delithiation, from (7) with $I=-J$.

Equation (10) then gives the first row of the table. The other rows repeat the calculation with the current switched off and with its sign reversed.

| Condition at the same filling | $I$ (s$^{-1}$) | $s(k_1)$ (s$^{-1}$) |
|---|---|---|
| Delithiation | −8.00 × 10⁻⁴ | 0.00386 |
| Rest | 0 | −4.62 × 10⁻⁴ |
| Lithiation | 8 × 10⁻⁴ | −0.00805 |

The state is stable at rest, and delithiation makes it unstable.

**Sweep.** Delithiation from $c=$ 0.9 to $c=$ 0.5 takes 500 s. By (16), it multiplies the amplitude of the $k_1$ mode by 6.54. Lithiation over the same range in the opposite direction, at the same magnitude of current, multiplies it by 0.214. This magnitude exceeds $I_c$, so the homogeneous model platelet is stable at every filling on lithiation, while on delithiation the same current amplifies the perturbation.